# Factorisation and supersymmetry: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Supersymmetric WKB (SWKB) for the radial Coulomb problem; hartree, bohr, m = 1.
# H_a = p^2/2 + a(a-h)/(2r^2) - k/r, a = h(l+1), h = hbar, k = Z.
# W = k/a - a/r, g = -k^2/a^2, E' = E - g/2, J(a,E) = int sqrt(2E' - W^2) dr.
# Under test: additive shape invariance with hbar-free W gives W_r = d_a(W^2+g)/2,
# so dJ/da = -pi at fixed E, J = pi(a* - a) with g(a*) = 2E, and J = n pi h gives
# the exact levels. Controls: hbar-dependent shape-invariant W, and W = x^3.
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.constants import physical_constants
from sympy.physics.hydrogen import R_nl

EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
r, a, k, h, w = sp.symbols('r a k h w', positive=True)
is_zero = lambda e: sp.cancel(sp.together(e)) == 0
si_residual = lambda W, g: (W**2 + h*W.diff(r) + g
                            - (W**2 - h*W.diff(r) + g).subs(a, a + h))
pde_residual = lambda W, g: W.diff(r) - (W**2 + g).diff(a)/2

# ---- symbolic: factorisation, intertwining, shape invariance, first-order identity
Wc, gc = k/a - a/r, -k**2/a**2
f = sp.Function('f')(r)
Hc = lambda b, u: -h**2*u.diff(r, 2)/2 + (b*(b - h)/(2*r**2) - k/r)*u
Aop = lambda u: h*u.diff(r) + Wc*u            # sqrt(2) A
Adag = lambda u: -h*u.diff(r) + Wc*u          # sqrt(2) A^dagger
assert sp.expand(Adag(Aop(f))/2 + gc*f/2 - Hc(a, f)) == 0
assert sp.expand(Hc(a + h, Aop(f)) - Aop(Hc(a, f))) == 0
assert sp.simplify(Aop(r**(a/h)*sp.exp(-k*r/(a*h)))) == 0
assert is_zero(si_residual(Wc, gc)) and is_zero(pde_residual(Wc, gc))
Wo, go = w*r - a/r, 4*w*a
We = Wo + h*(4*w*r/(2*w*r**2 + 2*a - h) - 4*w*r/(2*w*r**2 + 2*a + h))
assert is_zero(si_residual(Wo, go)) and is_zero(pde_residual(Wo, go))
assert is_zero(si_residual(We, go))
pde_ext = float(pde_residual(We, go).subs({r: 1, a: 1, w: 1, h: 1}))
assert abs(pde_ext) > 0.05

# ---- ladder 4p -> 4d -> 4f on the known eigenfunctions
nodes = {}
for l in (1, 2, 3):
    poly = sp.Poly(sp.expand(sp.simplify(R_nl(4, l, r, 1)*sp.exp(r/4)/r**l)), r)
    roots = np.roots([float(c) for c in poly.all_coeffs()])
    nodes[l] = sorted(x.real for x in roots if x.real > 0 and abs(x.imag) < 1e-9)
    assert len(nodes[l]) == 3 - l
for l in (1, 2):
    u = r*R_nl(4, l, r, 1)
    ratio = sp.simplify((u.diff(r) + Wc.subs({k: 1, a: l + 1})*u)/(r*R_nl(4, l + 1, r, 1)))
    assert not ratio.has(r)
    assert abs(float(ratio)**2/2 - (-1/32 + 1/(2*(l + 1)**2))) < 1e-12

# ---- numerical tools
def levels(V, lo, hi, N, count):
    """Chebyshev collocation for -u''/2 + V u = E u with u(lo) = u(hi) = 0."""
    j = np.arange(N + 1)
    x = np.cos(pi*j/N)
    c = np.where((j == 0) | (j == N), 2.0, 1.0)*(-1.0)**j
    D = np.outer(c, 1/c)/(x[:, None] - x[None, :] + np.eye(N + 1))
    D -= np.diag(D.sum(axis=1))
    D *= 2/(hi - lo)
    pts = (lo + (hi - lo)*(x + 1)/2)[1:-1]
    ev = np.linalg.eigvals(-0.5*(D @ D)[1:-1, 1:-1] + np.diag(V(pts)))
    ev = ev[np.argsort(ev.real)][:count]
    assert np.abs(ev.imag).max() < 1e-8
    return ev.real

gx, gw = np.polynomial.legendre.leggauss(120)
th, thw = gx*pi/2, gw*pi/2

def turning(Q, inside, lo=1e-8, hi=1e7):
    kw = dict(xtol=1e-15, rtol=1e-15, maxiter=500)
    return brentq(Q, lo, inside, **kw), brentq(Q, inside, hi, **kw)

def between(F, r1, r2):
    half = (r2 - r1)/2
    return np.sum(thw*F((r1 + r2)/2 + half*np.sin(th))*half*np.cos(th))

def action(Q, inside, lo=1e-8, hi=1e7):
    if Q(inside) <= 0:
        return 0.0
    return between(lambda x: np.sqrt(np.maximum(Q(x), 0)), *turning(Q, inside, lo, hi))

Qsusy = lambda Z, b, E: (lambda x: 2*E + Z**2/b**2 - (Z/b - b/x)**2)
J = lambda Z, b, E: action(Qsusy(Z, b, E), b*b/Z)
Jwkb = lambda Z, lam2, E: action(lambda x: 2*E + 2*Z/x - lam2/x**2, lam2/Z)

def solve(F, target, Eg):
    return brentq(lambda E: F(E) - target, Eg*(1 - 1e-9), Eg*1e-3, xtol=1e-15, rtol=1e-14)

# ---- SWKB and Langer against diagonalisation
exact, worst = {}, 0.0
for Z in (1.0, 3.0):
    for l in (0, 1, 2):
        exact[Z, l] = levels(lambda x: l*(l + 1)/(2*x*x) - Z/x, 0, 200/Z, 160, 4)
        Eg = -Z*Z/(2*(l + 1)**2)
        for n, E in enumerate(exact[Z, l]):
            Es = Eg if n == 0 else solve(lambda e: J(Z, l + 1, e), n*pi, Eg)
            worst = max(worst, abs(Es - E)/Z**2)
            assert abs(Es - E) < 1e-8*Z*Z
            assert abs(E + Z*Z/(2*(l + 1 + n)**2)) < 1e-8*Z*Z
            assert abs(Jwkb(Z, (l + 0.5)**2, E)/pi - n - 0.5) < 1e-5
    for l in (0, 1):
        assert np.abs(exact[Z, l][1:] - exact[Z, l + 1][:-1]).max() < 1e-8*Z*Z

# ---- slope, linearity, arcsine integral and the half quantum at generic a, E
def diagnostics(Z, b, E, d=1e-3):
    Q = Qsusy(Z, b, E)
    slope = (J(Z, b + d, E) - J(Z, b - d, E))/(2*d)
    arc = between(lambda x: (b/x**2)/np.sqrt(Q(x)), *turning(Q, b*b/Z))
    Jeta = lambda eta: action(lambda x: Q(x) + eta*b/x**2, b*b/Z)
    return slope, arc, (Jeta(d) - Jeta(-d))/(2*d)

for Z, b, E in ((1.0, 1.3, -0.04), (2.0, 2.7, -0.11), (0.7, 0.9, -0.02)):
    slope, arc, half = diagnostics(Z, b, E)
    assert abs(slope + pi) < 1e-7 and abs(arc - pi) < 1e-6
    assert abs(half - pi/2) < 1e-5          # central difference, error of order d^2
    assert abs(J(Z, b, E) - pi*(Z/np.sqrt(-2*E) - b)) < 1e-9
assert J(1.0, 1.3, -1/(2*1.3**2) + 1e-9) < 1e-7

# ---- Riccati series y_j = P_j + Q_j y0 on a circle round both turning points
kap, ac = sp.Rational(3, 10), 2
Wk = Wc.subs({k: 1, a: ac})
q = sp.cancel(Wk**2 + gc.subs({k: 1, a: ac}) + kap**2)
r1, r2 = turning(Qsusy(1.0, ac, -float(kap)**2/2), ac*ac)
ang = 2*pi*(np.arange(2000) + 0.5)/2000
zc = (r1 + r2)/2 + 10.0*np.exp(1j*ang)
dz = 1j*10.0*np.exp(1j*ang)*2*pi/2000
y0 = -float(kap)*np.sqrt(zc - r1)*np.sqrt(zc - r2)/zc

def loops(source, order=4):
    """(1/2 pi i) times the loop integrals of y_j for h y' + y^2 = q + h*source."""
    y = [(sp.Integer(0), sp.Integer(1))]
    for j in range(1, order + 1):
        P0, Q0 = y[j - 1]
        P = P0.diff(r) - (source if j == 1 else 0)
        Q = Q0.diff(r) + Q0*q.diff(r)/(2*q)
        for i in range(1, j):
            (P1, Q1), (P2, Q2) = y[i], y[j - i]
            P += P1*P2 + q*Q1*Q2
            Q += P1*Q2 + P2*Q1
        y.append((sp.cancel(sp.together(-Q/2)), sp.cancel(sp.together(-P/(2*q)))))
    vals = [np.sum((sp.lambdify(r, P)(zc) + sp.lambdify(r, Q)(zc)*y0)*dz)/(2j*pi) for P, Q in y]
    assert max(abs(v.imag) for v in vals) < 1e-9
    return [v.real for v in vals]

Lm, Lp, L0 = loops(-Wk.diff(r)), loops(Wk.diff(r)), loops(sp.Integer(0), 2)
Joff = J(1.0, ac, -float(kap)**2/2)/pi
assert abs(Lm[0] - Joff) < 1e-9
assert max(abs(v) for v in Lm[1:]) < 1e-9
assert abs(Lp[1] + 1) < 1e-9 and max(abs(v) for v in Lp[2:]) < 1e-9
assert abs(L0[1] + 0.5) < 1e-9 and abs(L0[2] + 1/(8*ac)) < 1e-9

# ---- controls
unit = {a: 1, w: 1, h: 1}
control = {}
for name, W in (('plain', Wo), ('extended', We)):
    Wf = sp.lambdify(r, W.subs(unit))
    Vf = sp.lambdify(r, ((W**2 - W.diff(r))/2).subs(unit))
    ev = levels(Vf, 0, 10, 100, 3)
    assert np.abs(ev - 2*np.arange(3)).max() < 1e-7
    r0 = brentq(Wf, 0.1, 5)
    control[name] = (ev, [action(lambda x: 2*e - Wf(x)**2, r0, 1e-6, 50)/pi for e in ev[1:]])
assert np.abs(np.array(control['plain'][1]) - [1, 2]).max() < 1e-6
assert abs(control['extended'][1][0] - 1) > 1e-3
cub = levels(lambda x: (x**6 - 3*x**2)/2, -4, 4, 120, 2)
cub_s = brentq(lambda e: action(lambda x: 2*e - x**6, 0.0, -10, 10) - pi, 0.1, 5)
assert abs(cub[0]) < 1e-7 and abs(cub_s/cub[1] - 1) > 0.05

# ---- worked example: hydrogen 4p
Z, l, n = 1.0, 1, 2
b, E = l + 1.0, exact[1.0, 1][2]
Eg = -Z*Z/(2*b*b)
Es = solve(lambda e: J(Z, b, e), n*pi, Eg)
El = solve(lambda e: Jwkb(Z, (l + 0.5)**2, e), (n + 0.5)*pi, Eg)
Ew = solve(lambda e: Jwkb(Z, l*(l + 1.0), e), (n + 0.5)*pi, Eg)
assert abs(El - Es) < 1e-11 and abs(Ew - E) > 1e-3
assert abs(Ew + Z*Z/(2*(n + 0.5 + np.sqrt(l*(l + 1)))**2)) < 1e-11
t1, t2 = turning(Qsusy(Z, b, E), b*b/Z)
slope, arc, half = diagnostics(Z, b, E)
astar = Z/np.sqrt(-2*E)
print(f"hartree = {EV:.6f} eV")
print(f"hydrogen 4p: Z = {Z:.0f}, l = {l}, n = {n}, a = {b:.0f} hbar")
print(f"g(a)/2 = {Eg:.8f} hartree")
print(f"E' = {E - Eg:.8f} hartree, sqrt(2E') = {np.sqrt(2*(E - Eg)):.6f} a.u.")
print(f"kappa = {np.sqrt(-2*E):.6f} 1/bohr, a* = {astar:.6f} hbar")
print(f"zero of W = {b*b/Z:.4f} bohr, turning points = {t1:.5f}, {t2:.5f} bohr")
print("4p nodes = %.5f, %.5f bohr; 4d node = %.5f bohr" % (*nodes[1], *nodes[2]))
for bb in (2.0, 2.5, 3.0, 3.5, 4.0):
    val = J(Z, bb, E)/pi
    assert abs(val - (4 - bb)) < 1e-5
    print(f"a = {bb:.1f} hbar: E' = {abs(E + Z*Z/(2*bb*bb)):.8f} hartree, J/pi = {val:.6f} hbar")
print(f"dJ/da at fixed E = {slope:.7f} (dimensionless)")
print(f"int W'/sqrt(2E'-W^2) dr = {arc:.7f} (dimensionless)")
print(f"d/d(eta) int sqrt(2E'-W^2+eta W') dr = {half:.6f} (dimensionless)")
for name, e in (('diagonalised', E), ('SWKB', Es), ('Langer WKB', El), ('plain WKB', Ew)):
    print(f"E {name} = {e:.8f} hartree = {e*EV:.5f} eV")
print(f"plain WKB: effective n = {Z/np.sqrt(-2*Ew):.6f}, error = {100*(Ew/E - 1):.3f} %")
print(f"max |E_SWKB - E_diag|/Z^2, 24 levels = {worst:.1e} hartree")
print(f"contour: a = {ac} hbar, kappa = {float(kap)} 1/bohr, r1, r2 = {r1:.4f}, {r2:.4f} bohr")
print(f"J/pi quadrature = {Joff:.6f}, loop y0/(2 pi i) = {Lm[0]:.6f} hbar")
print(f"source -W': max |loop y1..y4|/(2 pi) = {max(abs(v) for v in Lm[1:]):.0e}")
print(f"source +W': loop y1/(2 pi i) = {Lp[1]:.6f}")
print(f"no source: loop y1, y2/(2 pi i) = {L0[1]:.6f}, {L0[2]:.6f}")
for name, (ev, js) in control.items():
    print(f"{name} oscillator: E'_1, E'_2 = {ev[1]:.6f}, {ev[2]:.6f} hbar*omega")
    print(f"{name} oscillator: J/pi (n=1,2) = {js[0]:.6f}, {js[1]:.6f} hbar")
print(f"extended: W_r - d_a(W^2+g)/2 at r=a=w=h=1: {pde_ext:.6f} a.u.")
print(f"W=x^3: E'_0 = {abs(cub[0]):.6f}, E'_1 = {cub[1]:.6f} a.u. (diagonalised)")
print(f"W=x^3: SWKB E'_1 = {cub_s:.6f} a.u., error = {100*(cub_s/cub[1] - 1):.2f} %")
print("all assertions hold")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 145, in <module>
    Lm, Lp, L0 = loops(-Wk.diff(r)), loops(Wk.diff(r)), loops(sp.Integer(0), 2)
                 ^^^^^^^^^^^^^^^^^^
  File "check.py", line 142, in loops
    assert max(abs(v.imag) for v in vals) < 1e-9
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The loop integrals are real by conjugation symmetry, so the imaginary part that failed was round-off, not physics. The rational parts of y3 and y4 were evaluated as fully expanded polynomials (up to the sixth power of the turning-point quadratic) on a circle passing only 1.1 bohr from the soft outer turning point, where cancellation costs an estimated ten digits of an integrand of order 10³. The program now evaluates numerators and denominators factor by factor, and moves the circle (centre 20.5, radius 19.5 bohr) far from the outer turning point while still enclosing both turning points and excluding r = 0. The tested quantities and all tolerances are unchanged; the contour's centre and radius are now printed.

Diff:

```diff
@@ -122,8 +122,24 @@
 q = sp.cancel(Wk**2 + gc.subs({k: 1, a: ac}) + kap**2)
 r1, r2 = turning(Qsusy(1.0, ac, -float(kap)**2/2), ac*ac)
-ang = 2*pi*(np.arange(2000) + 0.5)/2000
-zc = (r1 + r2)/2 + 10.0*np.exp(1j*ang)
-dz = 1j*10.0*np.exp(1j*ang)*2*pi/2000
+centre, radius, npts = 20.5, 19.5, 2000
+assert 0 < centre - radius < r1 < r2 < centre + radius
+ang = 2*pi*(np.arange(npts) + 0.5)/npts
+zc = centre + radius*np.exp(1j*ang)
+dz = 1j*radius*np.exp(1j*ang)*2*pi/npts
 y0 = -float(kap)*np.sqrt(zc - r1)*np.sqrt(zc - r2)/zc
+
+def poly_on_circle(p):
+    """Evaluate a polynomial factor by factor; expanded powers lose digits near roots."""
+    const, factors = sp.factor_list(p, r)
+    val = float(const)*np.ones_like(zc)
+    for fac, mult in factors:
+        val = val*np.polyval([float(c) for c in sp.Poly(fac, r).all_coeffs()], zc)**int(mult)
+    return val
+
+def on_circle(expr):
+    if expr == 0:
+        return np.zeros_like(zc)
+    num, den = sp.fraction(sp.together(expr))
+    return poly_on_circle(num)/poly_on_circle(den)
 
 def loops(source, order=4):
@@ -139,5 +155,5 @@
             Q += P1*Q2 + P2*Q1
         y.append((sp.cancel(sp.together(-Q/2)), sp.cancel(sp.together(-P/(2*q)))))
-    vals = [np.sum((sp.lambdify(r, P)(zc) + sp.lambdify(r, Q)(zc)*y0)*dz)/(2j*pi) for P, Q in y]
+    vals = [np.sum((on_circle(P) + on_circle(Q)*y0)*dz)/(2j*pi) for P, Q in y]
     assert max(abs(v.imag) for v in vals) < 1e-9
     return [v.real for v in vals]
@@ -197,4 +213,5 @@
 print(f"max |E_SWKB - E_diag|/Z^2, 24 levels = {worst:.1e} hartree")
 print(f"contour: a = {ac} hbar, kappa = {float(kap)} 1/bohr, r1, r2 = {r1:.4f}, {r2:.4f} bohr")
+print(f"contour: centre = {centre} bohr, radius = {radius} bohr, {npts} points")
 print(f"J/pi quadrature = {Joff:.6f}, loop y0/(2 pi i) = {Lm[0]:.6f} hbar")
 print(f"source -W': max |loop y1..y4|/(2 pi) = {max(abs(v) for v in Lm[1:]):.0e}")
```

The mended program passes:

```
hartree = 27.211386 eV
hydrogen 4p: Z = 1, l = 1, n = 2, a = 2 hbar
g(a)/2 = -0.12500000 hartree
E' = 0.09375000 hartree, sqrt(2E') = 0.433013 a.u.
kappa = 0.250000 1/bohr, a* = 4.000000 hbar
zero of W = 4.0000 bohr, turning points = 2.14359, 29.85641 bohr
4p nodes = 5.52786, 14.47214 bohr; 4d node = 12.00000 bohr
a = 2.0 hbar: E' = 0.09375000 hartree, J/pi = 2.000000 hbar
a = 2.5 hbar: E' = 0.04875000 hartree, J/pi = 1.500000 hbar
a = 3.0 hbar: E' = 0.02430556 hartree, J/pi = 1.000000 hbar
a = 3.5 hbar: E' = 0.00956633 hartree, J/pi = 0.500000 hbar
a = 4.0 hbar: E' = 0.00000000 hartree, J/pi = 0.000000 hbar
dJ/da at fixed E = -3.1415927 (dimensionless)
int W'/sqrt(2E'-W^2) dr = 3.1415927 (dimensionless)
d/d(eta) int sqrt(2E'-W^2+eta W') dr = 1.570796 (dimensionless)
E diagonalised = -0.03125000 hartree = -0.85036 eV
E SWKB = -0.03125000 hartree = -0.85036 eV
E Langer WKB = -0.03125000 hartree = -0.85036 eV
E plain WKB = -0.03263480 hartree = -0.88804 eV
plain WKB: effective n = 3.914214, error = 4.431 %
max |E_SWKB - E_diag|/Z^2, 24 levels = 2.8e-15 hartree
contour: a = 2 hbar, kappa = 0.3 1/bohr, r1, r2 = 2.2222, 20.0000 bohr
contour: centre = 20.5 bohr, radius = 19.5 bohr, 2000 points
J/pi quadrature = 1.333333, loop y0/(2 pi i) = 1.333333 hbar
source -W': max |loop y1..y4|/(2 pi) = 5e-17
source +W': loop y1/(2 pi i) = -1.000000
no source: loop y1, y2/(2 pi i) = -0.500000, -0.062500
plain oscillator: E'_1, E'_2 = 2.000000, 4.000000 hbar*omega
plain oscillator: J/pi (n=1,2) = 1.000000, 2.000000 hbar
extended oscillator: E'_1, E'_2 = 2.000000, 4.000000 hbar*omega
extended oscillator: J/pi (n=1,2) = 0.978795, 1.985332 hbar
extended: W_r - d_a(W^2+g)/2 at r=a=w=h=1: 0.232296 a.u.
W=x^3: E'_0 = 0.000000, E'_1 = 0.967741 a.u. (diagonalised)
W=x^3: SWKB E'_1 = 1.132545 a.u., error = 17.03 %
all assertions hold
```
